Isotropic Undercut and the Circular Wall in Thermal Atomic Layer Etching

**Theorem.** A film with a flat top surface is covered on one side of a straight line by an inert mask and is open on the other side. Each etch cycle removes all film within a distance a of the exposed surface, whatever the orientation and position of that surface. After n cycles, with

d = na,

the open floor lies at depth d, the film has receded a distance d beneath the mask, and the wall joining the two is a quarter circle of radius d centred on the original mask edge.

Uniform etching of a flat surface is not by itself enough for this result. A flat surface has one orientation, so its etch rate says nothing about the rate of a side wall, nor about the rate in the narrow space under a mask. Equality of the rates is a separate assumption, and the last part of the text shows what happens without it.

**Setting and assumptions**

The mask edge is long and straight, so a cross-section suffices. Let x run across the edge and let y be the depth below the original film surface, positive downwards. The film fills the half-plane y ≥ 0. The mask covers x < 0 at y = 0, and the surface is open for x ≥ 0.

1. The film is homogeneous and behaves as a continuum.
2. Each cycle saturates, and the distance a, called the etch per cycle, is the same in every cycle and at every exposed point.
3. The mask is not etched, does not bend, and stays bonded to the remaining film. The reactants do not run ahead along the interface.
4. The mask edge point (0, 0) belongs to the exposed surface, so the first cycle already acts sideways from it. Lemma 3 shows how little depends on this.

Let V₀ be the exposed surface at the start, the half-line x ≥ 0, y = 0. Let Vₙ be V₀ together with everything removed in the first n cycles. The rule for one cycle is

Vₙ₊₁ = all points p with y ≥ 0 whose distance from Vₙ is at most a.

The rule speaks of distance from the void, whereas the etchant acts at the void's boundary with the film. The two agree. Take a film point p and its nearest void point q. The straight line from q to p stays in y ≥ 0, because a half-plane is convex. If q had only void around it within y ≥ 0, a small move from q towards p would stay in the void and come closer to p, which contradicts the choice of q. Hence q lies on the exposed film surface.

**Lemma 1 (cycles add up).** Let D(p) be the distance of p from V₀. Then Vₙ consists of all points of the film region with D(p) ≤ na.

Proof. The statement is true for n = 0. Suppose that it holds for n.

First, let p belong to Vₙ₊₁. Some point r of Vₙ satisfies |p − r| ≤ a, and D(r) ≤ na by supposition. The triangle inequality gives

D(p) ≤ |p − r| + D(r) ≤ a + na = (n + 1)a.

Conversely, let D(p) ≤ (n + 1)a, and let q be the point of V₀ nearest to p. If |p − q| ≤ a, then p is removed in the next cycle at the latest, because q already belongs to Vₙ. Otherwise take the point r on the segment from p to q at distance a from p. It lies in the film region by convexity, and

|r − q| = |p − q| − a ≤ (n + 1)a − a = na.

So r belongs to Vₙ and p is within a of it. Thus p belongs to Vₙ₊₁, which completes the induction. ∎

The second half of the proof works by cutting a step of length a off a straight path. Isotropy enters through the rule itself, which measures the reach of a cycle by ordinary distance, the same in every direction. The proof uses no property of the region except its convexity, a fact needed again for the stop layer.

**Lemma 2 (distance from the open surface).** For a point (x, y) with y ≥ 0,

D = y for x ≥ 0,

D = √(x² + y²) for x < 0.

Proof. A point of V₀ has coordinates (ξ, 0) with ξ ≥ 0. Its squared distance from (x, y) is

(x − ξ)² + y².

If x ≥ 0, the choice ξ = x is allowed and makes the first term zero, which leaves D = y. If x < 0, then

(x − ξ)² = (|x| + ξ)² = x² + 2|x|ξ + ξ² ≥ x²,

with equality at ξ = 0. The nearest exposed point is the mask edge, and D = √(x² + y²). ∎

**Proof of the theorem.** By Lemma 1 the boundary between void and film is the set D = d. For x ≥ 0, Lemma 2 turns this into y = d, the flat floor. For x < 0 it becomes

x² + y² = d².

With y ≥ 0 this is a quarter circle from (0, d) to (−d, 0). Its end on the mask lies at distance d from the edge, so the undercut equals the depth. ∎

The recess at depth y is

u(y) = √(d² − y²).

It equals d at the mask and vanishes at the level of the floor. Near the mask, expansion for y ≪ d gives u ≈ d − y²/(2d), so the wall starts out vertical. The void under the mask has area πd²/4 per edge, and one further thin layer δ removes πdδ/2, the length of the arc times the layer thickness.

The open region need not be infinitely wide. If it extends over 0 ≤ x ≤ W, a point below it still has its nearest exposed point directly above, and the floor is still at depth d. The width matters through the delivery of gas, not through the geometry.

**The same result as a moving front**

When a is small compared with d, the cycles may be described by a steady speed v, with d = vt. Write the front under the mask as y = s(x, t). Its unit normal, pointing into the film, is

(−∂s/∂x, 1)/√(1 + (∂s/∂x)²).

A point of the front at fixed x moves down at the rate ∂s/∂t. The component of this motion along the normal must equal v, so

∂s/∂t = v √(1 + (∂s/∂x)²).

For the arc, s = √(v²t² − x²), and differentiation gives

∂s/∂t = v²t/s,  ∂s/∂x = −x/s.

The right side of the front equation is then

v √(1 + x²/s²) = v √((s² + x²)/s²) = v · vt/s = v²t/s,

which equals the left side. At the mask s → 0, so the slope |x|/s grows without limit and the wall meets the mask at a right angle. The contact point therefore moves along the mask at the speed v.

**Lemma 3 (the first cycle at the corner).** Suppose that the first cycle cuts straight down only, and that all later cycles are isotropic. After n cycles the depth is still d, the undercut is d − a, and the wall lies between the circles of radius d − a and d about the mask edge.

Proof. After the first cycle the void is the strip x ≥ 0, 0 ≤ y ≤ a. Its side wall at x = 0 has height a and is exposed. The remaining n − 1 cycles remove everything within (n − 1)a = d − a of this strip, by the argument of Lemma 1. The floor reaches a + (d − a) = d. Just under the mask the nearest void point is on the side wall at the same depth, so the undercut is d − a.

The strip contains V₀ and is contained in V₁. A larger void stays larger when both are etched by the same rule. After the remaining n − 1 cycles the void therefore contains Vₙ₋₁ and is contained in Vₙ, whose walls are the two circles named. ∎

This answers a natural objection: the original surface faces upwards everywhere, so why should it etch sideways? The first removal creates a side wall, and that wall etches sideways. The uncertainty about the first cycle is at most one etch per cycle in the position of the wall, or a fraction 1/n of d.

**Corollary (overetch onto a stop layer).** Let the film have thickness h and rest on a flat layer that is not etched. For d > h the top of the film has receded by d, and its foot by

u_f = √(d² − h²).

At the foot the wall makes the angle β with the horizontal, where cos β = h/d.

Proof. The film region is now the strip 0 ≤ y ≤ h. A strip is convex, so Lemma 1 holds unchanged, and so does Lemma 2. The void under the mask is the part of the disc x² + y² ≤ d² that lies in the strip. Setting y = h gives u_f. The slope of the arc there has magnitude u_f/h, hence tan β = u_f/h and

cos β = 1/√(1 + u_f²/h²) = h/√(h² + u_f²) = h/d. ∎

The film thus ends in a foot that sticks out beyond its top edge by

d − u_f = (d² − u_f²)/(d + u_f) = h²/(d + u_f).

At the moment of clearing, d = h, this length is h and the foot is a thin wedge with β = 0. With long overetch it tends to h²/(2d) and β tends to 90°. The wall becomes steeper, but the price is a growing undercut. Differentiating u_f gives

du_f/dd = d/u_f > 1,

so the foot recedes faster than the top and slowly catches up with it.

**Example: amorphous hafnium oxide**

HfO₂ can be etched thermally by alternating exposures to HF, which fluorinates the surface, and TiCl₄, which exchanges ligands with the fluorinated layer and carries it off as volatile products. An amorphous film is chosen because it has no crystal directions to favour. The following are rough typical values: a = 0.06 nm per cycle at 573 K, with HF at 0.10 Torr for 1 s in each cycle. The film is 10 nm thick and rests on an inert stop layer.

After 100 cycles,

d = 100 × 0.06 nm = 6.0 nm.

The floor is 6.0 nm deep, the undercut is 6.0 nm, and 4.0 nm of film remains in the opening. The void under each mask edge has an area of π(6.0 nm)²/4 = 28.3 nm². Had the first cycle cut straight down only, the undercut would be 5.94 nm, a change of 1.0 % relative to d.

After 200 cycles d = 12.0 nm, and the film has cleared. The top recess is 12.0 nm, and the foot recess is

u_f = √(12.0² − 10.0²) nm = √44 nm = 6.63 nm.

The foot angle is arccos(10/12) = 33.6°, and the foot extends 12.0 − 6.63 = 5.4 nm beyond the top edge.

Now let the mask be a line 30 nm wide, etched from both sides. The void is the union of the voids from the two edges, and the film left under the line has the widths

top: 30 − 2 × 12.0 = 6.0 nm,

foot: 30 − 2 × 6.63 = 16.7 nm.

The line is held by a fifth of its original width. It would come loose at d = 15 nm, which is 250 cycles. In this model, clearing a film of thickness h costs an undercut of at least h on each side, so a mask line of width L is still attached at clearing if L > 2h.

**How well the model's assumptions hold here**

The continuum picture has a limit set by the size of the building blocks. With a density of about 9.0 g/cm³ and a molar mass M of 210.5 g/mol, the volume per HfO₂ unit is M/(ρN_A), where ρ is the density and N_A the Avogadro constant. Its cube root is 0.34 nm. One cycle thus removes less than one such layer on average, and a is an average over the surface. The size of one unit is 5.6 % of d after 100 cycles, more than the uncertainty from the first cycle. In a single cross-section, detail finer than this has no meaning. The error of the continuum picture can also be larger than one unit, and averaging along the edge need not remove it. When a cycle removes only a fraction of the exposed units at random, the advance that starts from the single edge line lags behind the advance of the wide flat floor. In a crude model with units on a cubic lattice, each exposed unit being removed with probability 0.07 per cycle, a floor depth of 6.0 nm is reached in about 100 cycles while the average undercut is only about 4.8 nm, three to four units short; at 12 nm depth the ratio of undercut to depth is about 0.87. The equality of undercut and depth is thus a limit for d much larger than the unit, and the lengths in the example are ideal values. The rule itself is also an idealisation: if a cycle removed a fixed amount per exposed area instead of reaching a fixed distance, a circular wall of radius r would grow only to √(r² + 2ra), which from r = a gives about 5.86 nm instead of 6.0 nm after 100 cycles.

Gas must also reach the cavity. Kinetic theory gives the number of HF molecules arriving per unit area and time as one quarter of the number density times the mean speed:

J = (1/4)(p/kT)√(8kT/(πm)) = p/√(2πmkT),

where p is the HF pressure, m the mass of the molecule, k the Boltzmann constant and T the temperature. The second form follows because (1/4)√(8/π) = 1/√(2π). For the values above J ≈ 3.3 × 10²³ m⁻² s⁻¹.

The hundredth cycle removes under the mask, per unit length of edge, the area

π[d² − (d − a)²]/4 = πa(2d − a)/4.

Each HfO₂ unit takes up four HF molecules in the reaction HfO₂ + 4HF → HfF₄ + 2H₂O. The mouth of the cavity is the vertical plane below the mask edge, of height d. If the mouth receives the full flux J and every entering molecule is used, the supply takes

t = 4(ρN_A/M) · πa(2d − a)/4 / (Jd) = 29 μs.

This is a lower bound on the time, and it is far below the 1 s exposure. Under these most favourable assumptions, supply through the mouth is no obstacle. The bound does not prove that the real supply is sufficient or that the surface reactions saturate, nor does it treat TiCl₄, the escape of the products, or a deep and narrow opening above the cavity.

As for real devices, a 10 nm film is several times thicker than a typical gate dielectric in logic transistors, and closer to the films used for ferroelectric memories. The latter are crystalline, so the assumption of equal rates in all directions needs to be established for them and cannot be taken over from the amorphous case. The next section shows, for one simple rate law, how unequal rates move the undercut; the ratio of the rates in a real crystalline film has to be measured.

**When the result fails**

*Unequal rates.* Let the etch speed of a surface with unit normal (n_x, n_y) be

V = √(v_x² n_x² + v_y² n_y²).

A flat surface has n_x = 0 and etches at v_y, whatever v_x may be. Let T(x, y) be the time at which the front arrives. The front speed is 1/|∇T| and its normal is ∇T/|∇T|, so the rate law becomes

v_x²(∂T/∂x)² + v_y²(∂T/∂y)² = 1.

In the scaled coordinates x/v_x and y/v_y this is the isotropic equation with unit speed. The open half-line keeps its form under the scaling, so the theorem applies there, and under the mask

T = √(x²/v_x² + y²/v_y²).

The wall is a quarter ellipse, and the ratio of undercut to depth is v_x/v_y. For v_x = 0.7 v_y and the same depth of 6.0 nm, the undercut is 4.2 nm. Measurements on a flat film would not reveal the difference.

*Starved cavity.* Let the speed be v in the open region and v/(1 + |x|/ℓ) under the mask, as a simple model of delivery that weakens over a length ℓ. Any path to a point at distance u under the mask must cross every smaller distance, so the quickest one runs straight along the mask. Its duration is

t = (1/v)∫₀ᵘ (1 + ξ/ℓ) dξ = (u + u²/(2ℓ))/v.

With d = vt this gives u² + 2ℓu − 2ℓd = 0, whose positive root is

u = ℓ[√(1 + 2d/ℓ) − 1].

For d ≪ ℓ the undercut is d − d²/(2ℓ), close to the ideal value. For d = ℓ it is (√3 − 1)d, or about 0.73 d.

*Receding mask edge.* Let the mask edge retreat at q times the etch speed of the film, so that it stands at x = −qσ when the etch distance is σ. A point at distance X = |x| under the original mask can be reached from any of these edge positions. The etch distance at which it is removed is the smallest value, over σ ≥ 0, of

F(σ) = σ + √((X − qσ)² + y²).

Its derivative is

dF/dσ = 1 − q(X − qσ)/√((X − qσ)² + y²) ≥ 1 − q.

For q < 1 this is positive, so the minimum is at σ = 0 and the film profile is unchanged. The edge retreats above film that has already gone. With q = 0.5 and d = 6.0 nm, the undercut from the original edge is still 6.0 nm, while the overhang from the moved edge is (1 − q)d = 3.0 nm. The mask thus need not be perfectly intact, provided that it does not wear through elsewhere.

For q > 1 the derivative can vanish. Put w = X − qσ. The condition qw = √(w² + y²) gives w = y/√(q² − 1), and since F is convex in σ this is its minimum, provided that σ = (X − w)/q ≥ 0. Then

F = (X − w)/q + qw = [X + (q² − 1)w]/q = [X + y√(q² − 1)]/q.

Setting F = d gives a straight wall,

y = (qd − X)/√(q² − 1).

Its slope tan β = 1/√(q² − 1) means sin β = 1/q. Where σ would be negative, the minimum is at σ = 0 and the circle survives; the facet joins it at X = d/q.

For q = 2 and d = 6.0 nm the facet is inclined at 30° and the undercut from the original edge is qd = 12 nm. At X = 6.0 nm the void is 6.0/√3 = 3.46 nm deep, where the ideal profile would just touch the mask. The same geometry holds if the mask stays in place but the reactants open the mask–film interface at q times the film's etch speed. For an interface that opens faster than the film etches (q > 1), this model thus predicts a straight wall that meets the mask at the angle arcsin(1/q) instead of a right angle. The wall is shallow only if q is well above 1.
